# The Friedel sum rule and the Kohn–Sham Kondo plateau

## Model and premises

A single level coupled to a left and a right lead ($\alpha=L,R$) is described by the Anderson Hamiltonian

$$
H=K+U\hat n_\uparrow\hat n_\downarrow+v\hat N,\qquad
K=\sum_{k\alpha\sigma}\Big[\epsilon_k c^\dagger_{k\alpha\sigma}c_{k\alpha\sigma}+V_k\big(d^\dagger_\sigma c_{k\alpha\sigma}+c^\dagger_{k\alpha\sigma}d_\sigma\big)\Big].
$$

Here $\hat n_\sigma=d_\sigma^\dagger d_\sigma$, $\hat N=\hat n_\uparrow+\hat n_\downarrow$, $U>0$ is the charging energy, and $v\equiv v_{\rm gate}$ is the level energy set by the gate. One-particle energies are measured from the common Fermi level, so the ground state minimises $H$ over all total particle numbers. The density variable is the occupation $N=\langle\hat N\rangle$, with $0<N<2$. The premises are these.

1. The temperature and the magnetic field are zero, and transport is taken in linear response.
2. The leads have bands symmetric about the Fermi level and equal, constant couplings $\Gamma_\alpha=2\pi\sum_kV_k^2\,\delta(\omega-\epsilon_k)=g>0$, and the band width tends to infinity. They then contribute $-i(\Gamma_L+\Gamma_R)/2=-ig$ to the retarded self-energy of the level, so $g$ is the half-width at $U=0$.
3. The ground state is a nondegenerate singlet and a local Fermi liquid. In the retarded Green function of either spin,

$$
\mathcal G(\omega)=\frac1{\omega-v-\Sigma(\omega)+ig},
$$

the interaction self-energy $\Sigma$, which includes the Hartree term, is bounded, has $\operatorname{Im}\Sigma\le0$, and obeys

$$
\operatorname{Im}\Sigma(0)=0,\qquad
\operatorname{Im}\int_{-\infty}^0\mathcal G(\omega)\,\Sigma'(\omega)\,d\omega=0. \tag{1}
$$

The second relation is Luttinger's identity.

Define $F(N)$ as the minimum of $\langle K+U\hat n_\uparrow\hat n_\downarrow\rangle$ over all ensembles with occupation $N$, with $K$ measured from its own ground-state energy. Mixing two ensembles mixes their energies and occupations linearly, so $F$ is convex. The ground state minimises $F(N)+vN$, and by the Hohenberg–Kohn theorem each $N$ belongs to a unique $v$. Hence

$$
v(N)=-F'(N), \tag{2}
$$

and $N$ decreases as $v$ increases.

## The Kohn–Sham level

The Kohn–Sham system has the same $K$, no interaction, and a level energy $v_s=v+v_{\rm Hxc}$ chosen to reproduce $N$. This defines the Hartree-exchange-correlation potential $v_{\rm Hxc}$. The Green function is $\mathcal G_s(\omega)=(\omega-v_s+ig)^{-1}$, and filling its spectral function up to the Fermi level for both spins gives

$$
N=\frac2\pi\int_{-\infty}^0\frac{g\,d\omega}{(\omega-v_s)^2+g^2}
=1-\frac2\pi\arctan\frac{v_s}{g}. \tag{3}
$$

The right side falls monotonically from 2 to 0, so it can be inverted. From $v_s/g=\tan[\pi(1-N)/2]$,

$$
v_s=g\cot\frac{\pi N}2,\qquad
v_{\rm Hxc}(N)=g\cot\frac{\pi N}2-v(N). \tag{4}
$$

The Kohn–Sham conductance $G_s$ is defined as the Landauer conductance of this noninteracting system. Its transmission at the Fermi level is $\Gamma_L\Gamma_R|\mathcal G_s(0)|^2$. With $G_0=2e^2/h$ and Eq. (4),

$$
G_s=G_0\,\frac{g^2}{v_s^2+g^2}=G_0\sin^2\frac{\pi N}2. \tag{5}
$$

## The sum rule with interaction

The occupation of the interacting level is $N=-(2/\pi)\operatorname{Im}\int_{-\infty}^0\mathcal G\,d\omega$. Since $\partial_\omega\ln\mathcal G^{-1}=\mathcal G\,(1-\Sigma')$, the integrand can be written as

$$
\mathcal G=\partial_\omega\ln\mathcal G^{-1}+\mathcal G\,\Sigma'.
$$

The last term drops out of $N$ by Luttinger's identity, leaving

$$
N=-\frac2\pi\Big[\arg\mathcal G^{-1}(0)-\arg\mathcal G^{-1}(-\infty)\Big].
$$

Because $\operatorname{Im}\mathcal G^{-1}=g-\operatorname{Im}\Sigma>0$, the argument stays between 0 and $\pi$ and crosses no branch cut. It tends to $\pi$ as $\omega\to-\infty$, since $\Sigma$ is bounded. At $\omega=0$ the self-energy is real, and the argument is $\pi/2+\arctan\{[v+\Sigma(0)]/g\}$. Therefore

$$
N=1-\frac2\pi\arctan\frac{v+\Sigma(0)}g. \tag{6}
$$

Equations (3) and (6) describe the same $N$, and the arctangent is one-to-one. It follows that

$$
v_{\rm Hxc}=\Sigma(0),\qquad
\mathcal G(0)=\mathcal G_s(0)=-\frac{e^{i\delta}\sin\delta}{g},\qquad
\delta=\frac{\pi N}2. \tag{7}
$$

The relation between the Fermi-level phase shift $\delta$ and $N$ is the Friedel sum rule, in Langreth's form for an interacting level.

For proportional lead couplings, which premise 2 provides, the Meir–Wingreen formula gives the zero-temperature linear conductance of the interacting system as

$$
G=G_0\,\frac{2\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}\,\big[-\operatorname{Im}\mathcal G(0)\big]=-G_0\,g\operatorname{Im}\mathcal G(0).
$$

Inserting Eq. (7),

$$
\boxed{\,G=G_s=\frac{2e^2}{h}\sin^2\frac{\pi N}{2}\,} \tag{8}
$$

for every $U$ and $v$ under premises 1–3. The dependence of $G$ on the gate is thus fixed by $N(v)$, that is, by $F$.

## The step in the potential

**Particle–hole symmetry.** Substitute $d_\sigma\to d_\sigma^\dagger$ and $c_{k\alpha\sigma}\to-c^\dagger_{\bar k\alpha\sigma}$, where $\epsilon_{\bar k}=-\epsilon_k$. This leaves $K$ unchanged, sends $\hat N$ to $2-\hat N$, and sends $\hat n_\uparrow\hat n_\downarrow$ to $1-\hat N+\hat n_\uparrow\hat n_\downarrow$. Hence

$$
F(2-N)=F(N)+U(1-N). \tag{9}
$$

Differentiating and using Eqs. (2) and (4),

$$
v(2-N)=-U-v(N),\qquad v_{\rm Hxc}(2-N)=U-v_{\rm Hxc}(N).
$$

In particular, $N=1$ occurs at $v=-U/2$, where $v_s=0$, $v_{\rm Hxc}=U/2$ and $G=G_0$.

**Lower bound on $F$.** Let $t(n)$ be the least value of one spin's part of $K$ at level occupation $n$. By Eq. (3), the level energy that produces $n$ is $g\cot\pi n$, so the one-spin form of Eq. (2) reads $t'(n)=-g\cot\pi n$. The ground state of $K$ has $n=1/2$, so $t(1/2)=0$, and integration gives

$$
t(n)=-\frac g\pi\ln\sin\pi n\ \ge0.
$$

This function is convex. Any ensemble with spin occupations $n_\uparrow+n_\downarrow=N$ therefore has $\langle K\rangle\ge t(n_\uparrow)+t(n_\downarrow)\ge2t(N/2)$. The interaction is nonnegative, so

$$
F(N)\ge2t(N/2)=-\frac{2g}\pi\ln\sin\frac{\pi N}2\ \ge0. \tag{10}
$$

**Upper bound on $F$.** For $N\le1$, take as a trial state the product of two noninteracting one-spin ground states with occupations $m$ and $N-m$. Its double occupancy is $m(N-m)$, so

$$
F(N)\le t(m)+t(N-m)+Um(N-m). \tag{11}
$$

Choose $m=2g/(\pi U)$, with $g$ small enough that $m<N$. At $N=1$, where $t(1-m)=t(m)$, this becomes

$$
F(1)\le B\equiv\frac{2g}\pi\left[1-\frac{2g}{\pi U}-\ln\sin\frac{2g}U\right]. \tag{12}
$$

**Weak-coupling limit.** Let $g\to0$ at fixed $U$ and $N$, the temperature having been set to zero first. Each term on the right of Eq. (11) vanishes, as $g$ or as $g\ln(U/g)$. With Eq. (10), $F\to0$ for $0<N\le1$, and Eq. (9) then gives $F\to U(N-1)$ for $1\le N<2$.

When convex functions converge pointwise, their derivatives converge wherever the limit is differentiable. Thus $v(N)\to0$ for $N<1$ and $v(N)\to-U$ for $N>1$. At fixed $N$ the term $g\cot(\pi N/2)$ in Eq. (4) also vanishes, and so

$$
\boxed{\;\lim_{g\to0}v_{\rm Hxc}(N)=\begin{cases}0,&0<N<1,\\ U/2,&N=1,\\ U,&1<N<2.\end{cases}\;} \tag{13}
$$

The potential develops a step at $N=1$ whose height tends to $U$.

## Pinning and the plateau

For $-U/2\le v<0$ the occupation satisfies $N\le1$. A convex function lies above its tangents, so Eq. (2) gives

$$
F(1)\ge F(N)+|v|(1-N).
$$

Insert Eqs. (10) and (12), and use particle–hole symmetry for $-U<v\le-U/2$. With $\eta=|1-N|$, and with $w=\min(-v,\,v+U)$ the distance to the nearer end of the interval $-U<v<0$, the result is

$$
w\eta-\frac{2g}\pi\ln\cos\frac{\pi\eta}2\le B. \tag{14}
$$

The left side increases with $\eta$. If $\eta_*$ is the value at which equality holds, then $\eta\le\eta_*\le B/w$, and Eqs. (4) and (8) give

$$
|v_s|\le g\tan\frac{\pi\eta_*}2,\qquad
G=G_s\ge G_0\cos^2\frac{\pi\eta_*}2. \tag{15}
$$

As $g/U\to0$ at fixed $v/U$, the ratio $B/w$ vanishes. Hence $v_s/g\to0$ and $G\to G_0$ at every gate energy in $-U<v<0$. The step in $v_{\rm Hxc}$ cancels the gate potential there and pins the Kohn–Sham level to the Fermi level, to within a vanishing fraction of its width. This is the Kondo plateau.

For fixed $v>0$ or $v<-U$, the limits of $v(N)$ found above and the monotonicity of $N(v)$ force $N\to0$ or $N\to2$, respectively, so $G\to0$. The limiting plateau therefore has width $U$.

## Slope at the centre of the step

For the slope at finite $g$, take as a further premise the Bethe-ansatz charge susceptibility of the wide-band Anderson model at zero temperature and $v=-U/2$, in the form given by Zlatić and Horvatić. With $u=U/(\pi g)$,

$$
\frac{dN}{dv}=-\frac{2r}{\pi g},\qquad
r=\frac1{\sqrt{2\pi u}}\int_{-\infty}^\infty\frac{e^{-(x-\pi u/2)^2/(2u)}}{1+x^2}\,dx. \tag{16}
$$

Equation (4) gives $dv_s/dN=-\pi g/2$ at $N=1$. By the chain rule, at this point

$$
\frac{dv_s}{dv}=r,\qquad
\frac{dv_{\rm Hxc}}{dN}=\frac{\pi g}2\left(\frac1r-1\right). \tag{17}
$$

Putting $v_s=r\,(v+U/2)$ into Eq. (5) gives, to second order in $v+U/2$,

$$
\frac G{G_0}=1-\left(\frac{v+U/2}{g/r}\right)^2. \tag{18}
$$

## Numerical illustration

Model a GaAs single-electron transistor by $H$, with the assumed parameters $U$ = 2 meV and $g$ = 0.15 meV. The following numbers are those of this model.

At the centre, $v$ = −1 meV, the occupation is 1, $v_{\rm Hxc}$ = 1 meV and $G=G_s=2e^2/h$. With $u$ = 4.24, Eq. (16) gives $r$ = 0.0338, so the Kohn–Sham level moves at 3.38 percent of the rate of the bare level. By Eq. (17), $v_{\rm Hxc}$ rises with a slope of 6.74 meV per electron. The gate-energy scale in Eq. (18) is $g/r$ = 4.44 meV, compared with $g$ = 0.15 meV for a resonance without interaction.

Now take the central half of the plateau, $-3U/4\le v\le-U/4$, where $w\ge U/4$. Equation (12) gives $B$ = 0.272 meV, and Eq. (14) with $w=U/4$ gives $\eta_*$ = 0.484. While the bare level sweeps through 1 meV, Eq. (15) confines $|v_s|$ to at most 0.142 meV, which is less than the half-width $g$. The potential $v_{\rm Hxc}=v_s-v$ accordingly changes by at least 0.715 meV across this range. Throughout it, $G/G_0=G_s/G_0$ is at least 0.526, whereas a noninteracting level at the same gate energies has $G/G_0$ of at most 0.0826.